# The Lifshitz–Slyozov–Wagner Coarsening Law for Diffusion-Limited Spherical Precipitates

## 1. Definitions, conventions and result

Precipitates of a solute sit in a solid matrix that holds a little of the same solute in solution.

- $R$: precipitate radius; $\langle\cdot\rangle$: average over all precipitates present; $\langle R_0\rangle$: mean radius at the time from which $t$ in (1) is counted, when growth has already settled.
- $\Omega$: volume per solute atom in the precipitate; $\gamma$: interface energy per area, the same in all directions.
- $c$: dissolved solute atoms per volume; $c_\infty$: its equilibrium value at a flat interface; $c_R$: its value at the surface of a precipitate of radius $R$; $c_m$: its value far from any precipitate.
- $D$: solute diffusivity; $k$: Boltzmann constant; $T$: temperature.
- $f(R,t)\,dR$: number of precipitates per volume with radius in $dR$; $N=\int f\,dR$; $\varphi$: precipitate volume fraction.

Two combinations carry the material parameters:
$$l=\frac{2\gamma\Omega}{kT},\qquad K=Dc_\infty\Omega\, l .$$
The capillary length $l$ is a length, and $K$ is a volume per time.

The result, in the late stage and for small $\varphi$ and $l/R$, is
$$\langle R\rangle^3-\langle R_0\rangle^3=\frac49Kt=\frac{8\gamma\Omega^2Dc_\infty}{9kT}\,t. \tag{1}$$
The factor $4/9$ needs a condition on the initial sizes: either there is no largest size, or the distribution vanishes there faster than any power of the distance to it. Section 5 derives this condition and the slope that replaces $4K/9$ when a power-law edge is present.

It is assumed that nucleation has ended, precipitates do not merge, no outside sink removes solute, and the total precipitate volume is finite. It is also assumed, not proved, that growth settles to a scaling regime, defined in Section 4.

## 2. Growth rate of one precipitate

**Solubility at a curved surface.** A sphere of $n$ atoms has $n\Omega=4\pi R^3/3$, so $dR/dn=\Omega/(4\pi R^2)$. Adding one atom raises the interface energy by
$$\gamma\frac{d(4\pi R^2)}{dn}=8\pi\gamma R\,\frac{\Omega}{4\pi R^2}=\frac{2\gamma\Omega}{R}.$$
In a dilute solution the chemical potential is a constant plus $kT\ln c$. Equilibrium with the sphere, compared with equilibrium at a flat interface, gives $kT\ln(c_R/c_\infty)=2\gamma\Omega/R$, hence
$$c_R=c_\infty e^{l/R}\simeq c_\infty\left(1+\frac lR\right),\qquad l\ll R. \tag{2}$$
Small precipitates are more soluble than large ones, and this difference drives coarsening.

This was tested on the free energy of a sphere in a matrix with $c_m/c_\infty=1.3$, using the parameters of Section 8. Its numerical maximum lies at 3.3128 nm, and $l/\ln1.3$ gives 3.3128 nm.

**Diffusion field.** If the field adjusts quickly compared with the motion of the surface, it obeys $(r^2c')'=0$. With $c(R)=c_R$ and $c(\infty)=c_m$,
$$c(r)=c_m+(c_R-c_m)\frac Rr,\qquad c'(R)=\frac{c_m-c_R}{R}.$$
The sphere gains $4\pi R^2Dc'(R)$ atoms per time, each adding a volume $\Omega$. Setting $4\pi R^2\,dR/dt$ equal to the volume gained gives
$$\frac{dR}{dt}=\frac{D\Omega(c_m-c_R)}{R}. \tag{3}$$
Solute already in the matrix volume that the sphere takes over has been neglected, which requires $c_R\Omega\ll1$.

Define the critical radius $R_c$ by $c_m=c_\infty(1+l/R_c)$. Then $c_m-c_R=c_\infty l(1/R_c-1/R)$, and
$$v(R)\equiv\frac{dR}{dt}=\frac KR\left(\frac1{R_c}-\frac1R\right). \tag{4}$$
Precipitates larger than $R_c$ grow and smaller ones dissolve.

**When the steady field is valid.** Let a sphere of fixed radius be placed at $t=0$ in a uniform matrix. The function $u=r(c-c_m)$ obeys the one-dimensional diffusion equation $\partial_tu=D\,\partial_r^2u$, with solution
$$u=R(c_R-c_m)\,\mathrm{erfc}\frac{r-R}{\sqrt{4Dt}}.$$
Since $c'(R)=u'(R)/R-u(R)/R^2$ and the slope of the error function term at $r=R$ is $-1/\sqrt{\pi Dt}$,
$$c'(R)=\frac{c_m-c_R}{R}\left(1+\frac{R}{\sqrt{\pi Dt}}\right).$$
The steady flux therefore needs $\sqrt{\pi Dt}\gg R$. A numerical solution of transient diffusion at $Dt/R^2=101.2$ gave a flux 1.0562 times the steady one; the formula gives 1.0561. Motion of the surface has little effect if $\sqrt{R|v|/D}=\sqrt{\Omega|c_m-c_R|}\ll1$: in the time $R/|v|$ in which the radius changes appreciably, diffusion must spread over a distance $\sqrt{DR/|v|}\gg R$.

## 3. The critical radius equals the mean radius

Without nucleation or merging, precipitates move along the size axis with speed $v$, so
$$\frac{\partial f}{\partial t}+\frac{\partial(vf)}{\partial R}=0. \tag{5}$$
Solute is conserved between precipitates and matrix. The dissolved excess $c_m-c_\infty=c_\infty l/R_c$ falls as $R_c$ grows, so at late times the precipitate volume is constant. Multiplying (5) by $4\pi R^3/3$ and integrating by parts,
$$0=\frac{d}{dt}\int\frac{4\pi}{3}R^3f\,dR=4\pi\int R^2vf\,dR .$$
The boundary term at large $R$ vanishes because the volume is finite and $f$ decays. At $R\to0$ it behaves as $R^3vf\simeq-KRf$, which vanishes for bounded $f$. From (4), $R^2v=K(R/R_c-1)$, so
$$\int\left(\frac R{R_c}-1\right)f\,dR=0\quad\Longrightarrow\quad R_c=\langle R\rangle. \tag{6}$$

## 4. Scaled sizes

Measure size relative to $R_c$ and time by the growth of $R_c$:
$$z=\frac R{R_c},\qquad s=\ln R_c,\qquad g=\frac{3K}{dR_c^3/dt}=\frac{K}{R_c^2\,\dot R_c}.$$
Equation (4) reads $dR/dt=(K/R_c^2)(z-1)/z^2$. Since $ds/dt=\dot R_c/R_c$,
$$\frac{dR}{ds}=\frac{K}{R_c\dot R_c}\,\frac{z-1}{z^2}=R_c\,g\,\frac{z-1}{z^2}.$$
But $R=zR_c$ also gives $dR/ds=R_c(dz/ds+z)$. Therefore
$$\frac{dz}{ds}=w(z)=g\,\frac{z-1}{z^2}-z. \tag{7}$$
The scaling regime is the one in which $g$ tends to a positive constant. Then $dR_c^3/dt=3K/g$ is constant and the cubic law follows. What remains is the value of $g$.

Sizes with $w=0$ satisfy $z^3/(z-1)=g$, which needs $z>1$. The derivative of the left side vanishes when $3z^2(z-1)=z^3$, at $z=3/2$, where the function has its minimum $27/4$. There are three cases:

- $g<27/4$: $w<0$ for every $z$.
- $g=27/4$: $w$ touches zero at $z=3/2$ and is negative elsewhere.
- $g>27/4$: there are two roots $z_1<3/2<z_2$, with $w>0$ between them.

## 5. Selection of the slope

**Case $g<27/4$ is excluded.** Start when $g$ has settled below some $g'<27/4$, and count $s$ from there. Since $(z-1)/z^3\le4/27$, equation (7) gives
$$\frac{d\ln z}{ds}=-1+g\frac{z-1}{z^3}\le-\mu,\qquad\mu=1-\frac{4g'}{27}>0.$$
So $ds\le-d\ln z/\mu$. For a precipitate that starts at $z_i>1$, the second term, integrated until $z=1$, is bounded:
$$\int g\,\frac{z-1}{z^3}\,ds\le\int\frac{g'}{z^2}\,ds\le\frac{g'}{\mu}\int_1^{z_i}\frac{dz}{z^3}\le\frac{g'}{2\mu}.$$
This has two consequences. First, $z=1$ is reached by $s=\ln z_i+g'/(2\mu)$. Below $z=1$ the speed $|w|$ is bounded away from zero, so the precipitate vanishes a bounded interval later. Survivors at $s$ thus started with radii above a constant times $e^s$. Second, the integral is the total gain of $\ln R$, because $d\ln R/ds=g(z-1)/z^3$. No precipitate grows by more than a fixed factor.

The volume present at $s$ is then at most a constant times the initial volume in sizes above a constant times $e^s$. For finite initial volume this tends to zero, which contradicts conservation.

**Case $g>27/4$ needs a power-law edge.** A precipitate above $z_1$ moves to $z_2$ and never dissolves. Any finite number of them would have a volume growing as $R_c^3$, again a contradiction. So none lies above $z_1$. If all lay below $z_1$ by a finite distance, all would vanish. The largest precipitate must therefore sit at $z_1$, and distributions without a largest size are excluded.

Just below $z_1$ the distance $y=z_1-z$ obeys $dy/ds=ay$ with $a=w'(z_1)$. Using $g=z_1^3/(z_1-1)$,
$$a=g\left(-\frac1{z_1^2}+\frac2{z_1^3}\right)-1=\frac{2-z_1}{z_1-1}-1=\frac{3-2z_1}{z_1-1}. \tag{8}$$
A precipitate vanishes soon after $y$ reaches order one, so the survivors at $s$ began within a distance $\delta\propto e^{-as}$ of the largest size. Constant volume with a fixed distribution shape requires $N\propto R_c^{-3}=e^{-3s}$. The number initially within $\delta$ of the largest size must then vary as $\delta^b$ with $b=3/a$.

Solving $3(z_1-1)=b(3-2z_1)$ gives
$$z_1=\frac{3(b+1)}{2b+3},\qquad z_1-1=\frac b{2b+3},$$
$$\frac{d\langle R\rangle^3}{dt}=\frac{3K}{g}=3K\,\frac{z_1-1}{z_1^3}=K\,\frac{b(2b+3)^2}{9(b+1)^3}. \tag{9}$$

**Case $g=27/4$.** This is what remains when there is no power-law edge:
$$\frac{d\langle R\rangle^3}{dt}=\frac{3K}{27/4}=\frac49K, \tag{10}$$
and integration gives (1). Equation (9) tends to the same value as $b\to\infty$. Conversely, $a=0$ at $z_1=3/2$, so the relative growth rate of a small distance from the largest size tends to zero with that distance, and an edge with finite $b$ cannot supply $N\propto e^{-3s}$ there.

**Test with particles.** Weighted particles were moved by (4), with $R_c$ found at each time from constant total volume alone. In the first start the fraction of particles larger than $R$ was $e^{-R^2}$, in arbitrary units. In the other two it was $(1-R)^b$, with largest size 1.

| Start | Range of $\ln$ growth of $\langle R\rangle$ | Slope$/K$, particles | Slope$/K$, formula |
|---|---|---|---|
| smooth tail | 14 to 15 | 0.4445 | 0.4444 |
| edge, $b=1$ | 5 to 6 | 0.3466 | 0.3472 |
| edge, $b=3$ | 7 to 8 | 0.4211 | 0.4219 |

In the last range of the smooth run $\langle R\rangle/R_c$ averaged 0.9996, in agreement with (6).

The same run also shows how slow the approach can be. While $\ln\langle R\rangle$ had grown by only 1 to 2, the slope was about $0.54K$, 22% above the limit. The rate of approach depends on the tail: a start whose fraction larger than $R$ falls only as a power $R^{-p}$ with $p>3$ also meets the condition of Section 1, but its slope approaches $4K/9$ much more slowly, and more slowly the closer $p$ is to 3. Anyone who applies (1) to an anneal with modest growth is therefore also assuming that the initial distribution is close to the scaling form derived next.

## 6. Size distribution and number density

Let $n(z,s)$ be the number per interval of $z$. It obeys $\partial_sn+\partial_z(wn)=0$. With $n=e^{-3s}h(z)$,
$$(wh)'=3h. \tag{11}$$
At $g=27/4$ the speed factorizes:
$$-w=\frac{z^3-\frac{27}4z+\frac{27}4}{z^2}=\frac{(\frac32-z)^2(z+3)}{z^2}.$$
Put $q=-wh$. Then $q'=-3h$, and since $h=q/(-w)$,
$$\frac{q'}{q}=-\frac{3z^2}{(\frac32-z)^2(z+3)}=-\left[\frac{4/3}{z+3}-\frac{5/3}{\frac32-z}+\frac{3/2}{(\frac32-z)^2}\right].$$
The bracket equals $3z^2/[(\frac32-z)^2(z+3)]$. Multiplying it by $z+3$ and setting $z=-3$ gives $4/3$; multiplying it by $(\frac32-z)^2$ and setting $z=\frac32$ gives $3/2$; and $-5/3$ follows because it vanishes at $z=0$. Integrating from $q(0)=1$,
$$q=\left(\frac3{3+z}\right)^{4/3}\left(\frac{3/2}{\frac32-z}\right)^{5/3}\exp\left(-\frac z{\frac32-z}\right).$$
Because $q$ falls from 1 to 0 across $0<z<3/2$, the normalized density is $p=3h=-q'$:
$$p(z)=\frac49z^2\left(\frac3{3+z}\right)^{7/3}\left(\frac{3/2}{\frac32-z}\right)^{11/3}\exp\left(-\frac z{\frac32-z}\right), \tag{12}$$
and $p=0$ for $z\ge3/2$. The reason is that at large $z$, where $w\simeq-z$, a nonzero solution of (11) falls only as $z^{-4}$, so its volume $\int z^3h\,dz$ would be infinite.

The mean of $z$ must be 1. Multiplying (11) by $z^3$ and integrating by parts gives $-3\int z^2wh\,dz=3\int z^3h\,dz$, so $\int z^2(w+z)h\,dz=0$. By (7) this is $g\int(z-1)h\,dz=0$, as required. Quadrature of (12) gives mean 1.000000, standard deviation 0.2151, $\langle z^3\rangle=1.1296$ and a maximum at $z=1.135$. The smooth particle run ended with standard deviation 0.2127, 1% lower.

The volume fraction is $\varphi=\frac{4\pi}3N\langle z^3\rangle\langle R\rangle^3$, so
$$N=\frac{3\varphi}{4\pi\langle z^3\rangle\langle R\rangle^3}. \tag{13}$$
Once $\langle R\rangle^3\gg\langle R_0\rangle^3$, the number density falls as $1/t$ and the dissolved excess $c_\infty l/\langle R\rangle$ as $t^{-1/3}$. The interface area per volume, $4\pi N\langle R^2\rangle$, is proportional to $1/\langle R\rangle$ at fixed $\varphi$ and a fixed distribution of $z$. If impurities are gettered at these interfaces, coarsening reduces the area that holds them.

## 7. The opposite limit: slow attachment

Suppose atoms join the surface at the finite rate $(D/\alpha)(c_s-c_R)$ per area, where $c_s$ is the actual concentration at the surface and $\alpha$ is a length. Equating this to the diffusive flux $D(c_m-c_s)/R$ and eliminating $c_s$ gives the flux $D(c_m-c_R)/(R+\alpha)$. Equation (4) becomes
$$\frac{dR}{dt}=\frac K{R+\alpha}\left(\frac1{R_c}-\frac1R\right).$$
Diffusion control means $R\gg\alpha$. For $R\ll\alpha$,
$$\frac{dz}{ds}=g_2\frac{z-1}z-z,\qquad g_2=\frac{2K}{\alpha\,dR_c^2/dt}.$$
The same marginal condition now asks for the minimum of $z^2/(z-1)$, which is 4 at $z=2$. Hence $dR_c^2/dt=K/(2\alpha)$: the square of the radius grows linearly, not the cube. Equation (6) does not hold in this limit: $R^2v\propto R^2/R_c-R$, so constant volume gives $R_c=\langle R^2\rangle/\langle R\rangle$. In the marginal state $\langle R\rangle=\frac89R_c$, and the mean radius obeys $d\langle R\rangle^2/dt=\frac{32}{81}K/\alpha$. Since $\alpha$ is fixed while $R$ grows, a population that starts under attachment control ends under diffusion control.

## 8. Example: arsenic precipitates in implanted GaAs

Take GaAs with excess arsenic from implantation, annealed for 3600 s at 1000 K ($kT=0.08617$ eV). The parameters are round and rough: $\gamma=0.3$ J/m$^2$, $\Omega=0.02$ nm$^3$, $D=10^{-11}$ cm$^2$/s, $c_\infty=10^{18}$ cm$^{-3}$, $\varphi=0.005$, $\langle R_0\rangle=3$ nm. The initial distribution is taken as (12).

With 1 J/m$^2$ = 6.242 eV/nm$^2$,
$$l=\frac{2(0.3)(6.242)(0.02)}{0.08617}=0.869\ \text{nm}.$$
In nanometres, $D=1000$ nm$^2$/s and $c_\infty=0.001$ nm$^{-3}$, so
$$K=(1000)(0.001)(0.02)(0.869)=0.01738\ \text{nm}^3/\text{s},$$
$$\tfrac49K=0.00773\ \text{nm}^3/\text{s}=7.73\times10^{-24}\ \text{cm}^3/\text{s}.$$
After one hour
$$\langle R\rangle=\left(27+0.00773\times3600\right)^{1/3}=3.80\ \text{nm}.$$
Doubling the radius needs $\langle R\rangle^3$ to rise by $7\times27$ nm$^3$, which takes 6.8 h. By (13), $N$ falls from $3.9\times10^{16}$ to $1.9\times10^{16}$ cm$^{-3}$: half the precipitates dissolve while the mean radius rises by 27%.

## 9. Neglected effects, sized for the example

**Changes to the growth law.** Write an amended law as $dR/dt=(K/R_c^2)\,U(z)$. The marginal condition becomes $g=\min[z/U(z)]$ over $z>1$, and the slope, once growth has settled, is $3K\langle z\rangle^3/g$. Length ratios are held fixed at their values for $R_c=3.40$ nm, the middle of the radius range, so these are estimates of size. Three effects enter.

- *Screening.* Other precipitates absorb or emit solute, so a disturbance decays over a length $\xi$ with $\xi^{-2}=4\pi N\langle R\rangle$ in a mean-field description. The field becomes $c_m+(c_R-c_m)(R/r)e^{-(r-R)/\xi}$, which multiplies the flux by $1+R/\xi$. Here $R_c/\xi=0.115$, and the slope rises by a factor 1.16.
- *Full exponential in (2).* Here $l/R_c=0.256$, which is not very small. The factor is 1.27.
- *Finite attachment.* If an atom attaches as easily as it hops, $\alpha$ is about an atomic spacing, taken as $\Omega^{1/3}=0.27$ nm. The factor is 0.93.

Together they give a factor 1.37. If this settled slope held throughout the anneal, the final radius would be 4.02 nm instead of 3.80 nm; a population that starts from (12) must first adjust to the amended law. The slope is thus more sensitive than the radius.

**Sinks.** A free surface that absorbs all arriving arsenic empties a layer of depth $x$. The flux $Dc_\infty/x$ must remove the stored density $\varphi/\Omega$, so $(\varphi/\Omega)\,dx/dt=Dc_\infty/x$ and
$$x=\sqrt{\frac{2Dc_\infty\Omega t}{\varphi}}=170\ \text{nm}.$$
This $x$ is the depth that holds the lost arsenic; the actual front is spread over a distance of order $\xi$. The matrix is in fact near $c_\infty e^{l/R_c}=1.29\,c_\infty$, which raises $x$ by $\sqrt{1.29}$ to about 190 nm. In an implanted band 1000 nm thick, this is 17 to 19% of the band. Such a band holds $\varphi L/\Omega=2.5\times10^{16}$ atoms per cm$^2$ and needs MeV implant energies; implants of a few hundred keV give bands no thicker than $x$, and there equation (1) would fail for this surface condition. On the deep side, diffusion from an edge held at $c_\infty$ removes $2c_\infty\sqrt{Dt/\pi}$ atoms per area, 0.9% of the stored $\varphi L/\Omega$, where $L$ is the band thickness, or 1.1% with the edge at $1.29\,c_\infty$.

**Smaller terms and temperature.** With the linear form of (2), the initial dissolved excess is 0.12% of the precipitated arsenic, and the transient flux excess at the end is 0.11%. If $Dc_\infty$ has an activation energy of 1.5 eV, an assumed value, a furnace 10 K too hot raises this product by 19%.

**Relation to real material.** Arsenic-rich GaAs does form nanometre-sized arsenic precipitates on annealing, and the example is set in that regime. The separate values of $D$ and $c_\infty$ are poorly known, and either may be far from the round number used. Equation (1) contains their product alone, and a tenfold error in it is a tenfold error in the slope. The computed 3.80 nm therefore illustrates the law and does not predict a particular wafer. Of the three changes to the growth law sized above, the full exponential moves the slope most (27%), followed by screening (16%). Facets, misfit stress, the counterflow of gallium and diffusion enhanced by implant damage have not been sized.

To use the law on data, plot $\langle R\rangle^3$ against time at fixed temperature. If the measured distribution of $R/\langle R\rangle$ has the form (12), and $l/R$ and $\varphi$ are small, then within this model the slope yields the product $\gamma Dc_\infty$ once $\Omega$ and $T$ are known, but none of its factors separately. A straight line is not enough to show that (1) applies: within this model, by (9), a distribution with a power-law edge also gives one, with a smaller slope. That case assumes a continuous distribution in a uniform mean field; in a real sample, local differences in the diffusion field between neighbours blur a sharp edge, so (9) need not persist there. The numerical output below lists the values used here.

## Calculated quantities

```
TESTS
supersaturation ratio in barrier test: 1.3
radius at barrier top, numerical: 3.3128 nm
radius from capillary formula: 3.3128 nm
D t / R^2 in transient diffusion test: 101.2
flux / quasi-steady flux, numerical: 1.0562
flux / quasi-steady flux, formula: 1.0561
critical g: 27/4
double root z: 3/2
mean of z: 1.000000
mean of z^3: 1.1296
standard deviation of z: 0.2151
most probable z: 1.135
slope/K predicted, smooth tail: 0.4444
slope/K particles, ln growth 1 to 2: 0.5437
slope/K particles, ln growth 14 to 15: 0.4445
mean radius / critical radius, particles: 0.9996
standard deviation of R/mean, particles: 0.2127
slope/K edge b=1, formula: 0.3472
slope/K edge b=1, particles: 0.3466
slope/K edge b=3, formula: 0.4219
slope/K edge b=3, particles: 0.4211
EXAMPLE: As precipitates in GaAs, rough parameters
temperature: 1000 K
thermal energy kT: 0.08617 eV
interface energy: 0.3 J/m^2
volume per As atom: 0.02 nm^3
diffusivity: 1e-11 cm^2/s
flat-interface solubility: 1e+18 cm^-3
precipitate volume fraction: 0.005
initial mean radius: 3.0 nm
anneal time: 3600 s
capillary length: 0.8692 nm
K: 0.01738 nm^3/s
slope of mean radius cubed: 0.007726 nm^3/s
slope converted: 7.726e-24 cm^3/s
final mean radius: 3.799 nm
time to double the mean radius: 6.80 h
initial number density: 3.914e+16 cm^-3
final number density: 1.928e+16 cm^-3
NEGLECTED EFFECTS (slope factors relative to 4K/9)
middle radius used: 3.399 nm
capillary length / middle radius: 0.256
critical radius / screening length: 0.115
factor from screening: 1.157
factor from exponential solubility: 1.272
attachment length assumed: 0.271 nm
factor from finite attachment: 0.933
factor from all three: 1.367
final mean radius with all three: 4.021 nm
implanted band thickness: 1000 nm
depth emptied by a perfect surface sink: 170 nm
share of As lost to deep crystal: 0.86 %
dissolved excess / precipitated As: 0.116 %
transient flux excess at end: 0.11 %
activation energy assumed: 1.5 eV
factor in D*c_flat for +10 K: 1.188
```
